# Atomic dark states and optical pumping under any fixed light polarisation: a numerical check

```python
# Dark states of an E1 transition J -> J' driven by one frequency with a fixed complex
# polarisation eps (degenerate sublevels, RWA, closed decay).  V = eps.d/D, with
# <J'm'|d_q|Jm> = D <Jm;1q|J'm'>.  Claim: dim ker V = 2 (J'=J-1), 1 (integer J'=J),
# 0 (half-integer J'=J; 1 if circular), 0 (J'=J+1); all population is pumped into ker V;
# mean photon number from an unpolarised start is J-1/2 for J'=J-1.
# In a magnetic field along b darkness survives iff a Zeeman state |m>_b lies in ker V.
# eps = phase*(cos(chi) u + i sin(chi) v), n = u x v, S = exp(eta J.n), tanh(eta)=tan(chi),
# n+- = +-sin(theta) u + cos(theta) n, cos(theta)=tan(chi).  tg=2J, te=2J'.
# Master equation in units of the decay rate Gamma; Om = D E0/hbar, De = detuning.
import numpy as np
from functools import lru_cache
from scipy.linalg import expm, null_space, block_diag
from scipy import constants as sc
from sympy import Rational as R
from sympy.physics.wigner import clebsch_gordan

rng = np.random.default_rng(7)
X, Y, Z = np.eye(3)

def mvals(t): return t/2 - np.arange(t + 1)

def spin(t):
    J, m = t/2, mvals(t)
    Jp = np.zeros((t + 1, t + 1), complex)
    for i in range(1, t + 1):
        Jp[i-1, i] = np.sqrt(J*(J + 1) - m[i]*(m[i] + 1))
    return np.array([(Jp + Jp.T)/2, (Jp - Jp.T)/2j, np.diag(m).astype(complex)])

def dot(a, ops): return np.tensordot(a, ops, 1)

@lru_cache(None)
def cg(tg, te):
    C = {q: np.zeros((te + 1, tg + 1)) for q in (-1, 0, 1)}
    for j in range(tg + 1):
        for q in C:
            tm = tg - 2*j + 2*q
            if abs(tm) <= te:
                C[q][(te - tm)//2, j] = float(clebsch_gordan(
                    R(tg, 2), 1, R(te, 2), R(tg - 2*j, 2), q, R(tm, 2)))
    return C

def dip(tg, te):
    C = cg(tg, te)
    return np.array([(C[-1] - C[1])/2**.5, 1j*(C[-1] + C[1])/2**.5, C[0] + 0j])

def kernel(A):
    _, s, Vh = np.linalg.svd(A)
    return Vh[np.sum(s > 1e-10):].conj().T

def proj(K):
    Q, _ = np.linalg.qr(K)
    return Q @ Q.conj().T

def ellipse(eps):
    ph = np.exp(0.5j*np.angle(eps @ eps))
    a, b = (eps/ph).real, (eps/ph).imag
    u, v = a/np.linalg.norm(a), b/np.linalg.norm(b)
    return ph, u, v, np.cross(u, v), np.arctan2(np.linalg.norm(b), np.linalg.norm(a))

def frame():
    Q, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    return Q[0], Q[1]

def rand_eps():
    e = rng.normal(size=3) + 1j*rng.normal(size=3)
    return e/np.linalg.norm(e)

def states_along(t, axis): return np.linalg.eigh(dot(axis, spin(t)))[1]  # m ascending

def predicted(tg, te, circular):
    if te == tg - 2: return 2
    if te == tg: return 1 if (tg % 2 == 0 or circular) else 0
    return 0

def liouville(tg, te, eps, Om, De, wg=np.zeros(3), we=np.zeros(3)):
    ng, N = tg + 1, tg + te + 2
    up = np.zeros((3, N, N), complex)
    up[:, ng:, :ng] = dip(tg, te)
    Pe = np.diag([0.]*ng + [1.]*(te + 1))
    V = dot(eps, up)
    H = -De*Pe - Om/2*(V + V.conj().T) + block_diag(dot(wg, spin(tg)), dot(we, spin(te)))
    I = np.eye(N)
    L = -1j*(np.kron(H, I) - np.kron(I, H.T))
    for d in up:
        c = d.conj().T
        cc = d @ c
        L += np.kron(c, c.conj()) - 0.5*(np.kron(cc, I) + np.kron(I, cc.T))
    return L, Pe

def steady_pop(L, Pe):
    A, b = L.copy(), np.zeros(len(L), complex)
    A[0], b[0] = np.eye(len(Pe)).ravel(), 1
    return (Pe.ravel() @ np.linalg.solve(A, b)).real

def gap(L):
    lam = np.linalg.eigvals(L)
    return np.sum(abs(lam) < 1e-8), -np.max(lam[abs(lam) >= 1e-8].real)

def counted(L, Pe, T):  # propagator of (rho, photon count)
    A = np.zeros((len(L) + 1,)*2, complex)
    A[:-1, :-1], A[-1, :-1] = L, Pe.ravel()
    return expm(A*T)

def unpolarised(tg, Pe): return np.append(((np.eye(len(Pe)) - Pe)/(tg + 1)).ravel(), 0)

def photons(tg, te, eps, Om, De):
    L, Pe = liouville(tg, te, eps, Om, De)
    return (counted(L, Pe, 40/gap(L)[1]) @ unpolarised(tg, Pe))[-1].real

def switched_rate(tg, te, Om, T):
    (La, Pe), (Lb, _) = liouville(tg, te, X, Om, 0), liouville(tg, te, Y, Om, 0)
    M = counted(Lb, Pe, T/2) @ counted(La, Pe, T/2)
    r = np.linalg.matrix_power(M, 400) @ unpolarised(tg, Pe)
    r[-1] = 0
    return (M @ r)[-1].real/T

def field_rule(tg, te, e, b):
    # stated criterion (J'=J-1 or integer J'=J) from the sigma+, pi, sigma- content about b
    e1 = np.cross(b, [0.3, 0.5, 0.8])
    e1 = e1/np.linalg.norm(e1)
    e2 = np.cross(b, e1)
    no_p, no_0, no_m = (abs(a @ e) < 1e-10 for a in (e1 - 1j*e2, b, e1 + 1j*e2))
    if te == tg - 2:
        return bool(no_p or no_m or (tg == 2 and no_0))
    return bool((no_p and no_m) or (no_0 and (no_p or no_m)))

pairs = [(tg, te) for tg in range(9) for te in (tg - 2, tg, tg + 2) if te >= 0 and tg + te > 0]
for tg, te in pairs:
    d, Jg, Je, J, m, C = dip(tg, te), spin(tg), spin(te), tg/2, mvals(tg), cg(tg, te)
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):   # d is a vector operator
        assert np.allclose(Je[i] @ d[j] - d[j] @ Jg[i], 1j*d[k], atol=1e-12)
    assert np.allclose(sum(x @ x.conj().T for x in d), np.eye(te + 1), atol=1e-12)
    assert np.allclose(sum(x.conj().T @ x for x in d), (te+1)/(tg+1)*np.eye(tg+1), atol=1e-12)
    wpi, wsig = (C[0]**2).sum(0), (C[1]**2).sum(0)
    if te == tg - 2:
        assert np.allclose(wpi, (J*J - m*m)/(J*(2*J + 1)), atol=1e-12)
        assert np.allclose(wsig, (J - m)*(J - m - 1)/(2*J*(2*J + 1)), atol=1e-12)
    elif te == tg:
        assert np.allclose(wpi, m*m/(J*(J + 1)), atol=1e-12)
        assert np.allclose(d, Jg/np.sqrt(J*(J + 1)), atol=1e-12)
    else:
        assert np.allclose(wpi, ((J + 1)**2 - m*m)/((J + 1)*(2*J + 1)), atol=1e-12)
    for trial in range(25):
        a, b = frame()
        assert kernel(dot(a, d)).shape[1] == predicted(tg, te, False)
        assert kernel(dot((a + 1j*b)/2**.5, d)).shape[1] == predicted(tg, te, True)
        eps = rand_eps()
        ph, u, v, n, chi = ellipse(eps)
        assert abs(u @ v) < 1e-12 and chi <= np.pi/4
        assert abs(abs(eps @ eps) - np.cos(2*chi)) < 1e-12
        V, eta = dot(eps, d), np.arctanh(np.tan(chi))
        Sg, Se = expm(eta*dot(n, Jg)), expm(eta*dot(n, Je))
        assert np.allclose(V @ Sg, ph*np.sqrt(np.cos(2*chi))*Se @ dot(u, d),
                           atol=1e-10*np.linalg.norm(Sg))
        K = kernel(V)
        assert K.shape[1] == predicted(tg, te, False)
        U = states_along(tg, u)
        if te == tg - 2:
            assert np.allclose(proj(K), proj(Sg @ U[:, [0, -1]]), atol=1e-8)
            ct = np.tan(chi)
            dp, dm = (states_along(tg, s*np.sqrt(1 - ct**2)*u + ct*n)[:, -1] for s in (1, -1))
            assert np.allclose(proj(K), proj(np.array([dp, dm]).T), atol=1e-8)
            assert abs(abs(dp.conj() @ dm) - ct**tg) < 1e-11
        if te == tg and tg % 2 == 0:
            assert np.allclose(proj(K), proj(Sg @ U[:, [tg//2]]), atol=1e-8)
        if te == tg and tg % 2 == 1:
            det = np.prod(m)*(eps @ eps)**((tg + 1)//2)
            assert abs(np.linalg.det(dot(eps, Jg)) - det) < 1e-9*abs(np.prod(m))

# stationary states of the master equation
for tg, te in [p for p in pairs if p[0] <= 6]:
    for chi in (0, np.radians(20), np.pi/4):
        a, b = frame()
        eps = np.cos(chi)*a + 1j*np.sin(chi)*b
        L, Pe = liouville(tg, te, eps, 1.3, 0.7)
        nd = predicted(tg, te, chi == np.pi/4)
        nz, g = gap(L)
        assert nz == max(nd**2, 1) and g > 1e-5
        if nd:
            P = block_diag(proj(kernel(dot(eps, dip(tg, te)))), np.zeros((te + 1, te + 1)))
            for x in null_space(L, rcond=1e-10).T:
                x = x.reshape(P.shape)
                assert np.allclose(P @ x @ P, x, atol=1e-8)
        else:
            assert steady_pop(L, Pe) > 1e-6
for tg in range(2, 7):
    for trial in range(3):
        Nph = photons(tg, tg - 2, rand_eps(), rng.uniform(.4, 3), rng.uniform(-1, 1))
        assert abs(Nph - (tg - 1)/2) < 1e-6

# magnetic field criterion and polarisation switching
chi = np.radians(20)
eps = np.cos(chi)*X + 1j*np.sin(chi)*Y
eta, theta = np.arctanh(np.tan(chi)), np.arccos(np.tan(chi))
npl = np.sin(theta)*X + np.cos(theta)*Z
circ = (X + 1j*Y)/2**.5
diag = (X + Y + Z)/3**.5
for tg, te, e, b, dark in [(2, 0, eps, npl, 1), (2, 0, eps, Z, 1), (2, 0, X, Y, 1),
                           (2, 0, eps, X, 0), (2, 0, eps, diag, 0), (3, 1, eps, Z, 0),
                           (4, 2, eps, npl, 1), (4, 2, eps, -npl, 1), (4, 2, eps, X, 0),
                           (4, 4, eps, npl, 0), (4, 4, X, X, 1), (4, 4, X, Z, 0),
                           (4, 4, circ, Z, 1), (2, 2, eps, Z, 0)]:
    coupling = np.linalg.norm(dot(e, dip(tg, te)) @ states_along(tg, b), axis=0)
    assert field_rule(tg, te, e, b) == bool(dark) == bool(coupling.min() < 1e-10)
    p = steady_pop(*liouville(tg, te, e, 1.0, 0.2, 0.3*b, 0.2*b))
    assert (abs(p) < 1e-10) if dark else (p > 1e-4)
common = {p: kernel(np.vstack([dot(X, dip(*p)), dot(Y, dip(*p))])).shape[1]
          for p in [(2, 0), (3, 1), (2, 2)]}
assert common == {(2, 0): 1, (3, 1): 0, (2, 2): 0}

print("dark-state number from SVD (linear, chi=20 deg, circular):")
for tg, te in [(2, 0), (3, 1), (4, 2), (2, 2), (4, 4), (1, 1), (3, 3), (2, 4)]:
    print("  J=" + str(R(tg, 2)) + " -> J'=" + str(R(te, 2)) + ":",
          *[kernel(dot(e, dip(tg, te))).shape[1] for e in (X, eps, circ)])

# worked example J=3/2 -> J'=1/2, SI units
lam, Gam, Inten, B, Tsw = 800e-9, 2*np.pi*10e6, 100.0, 1e-4, 1e-6
muB = sc.physical_constants['Bohr magneton'][0]
lande = lambda L_, S_, J_: 1 + (J_*(J_+1) + S_*(S_+1) - L_*(L_+1))/(2*J_*(J_+1))
gg, ge = lande(2, .5, 1.5), lande(1, .5, .5)
w = 2*np.pi*sc.c/lam
D = np.sqrt(3*np.pi*sc.epsilon_0*sc.hbar*sc.c**3*Gam/w**3)
E0 = np.sqrt(2*Inten/(sc.epsilon_0*sc.c))
Om = D*E0/sc.hbar
def rate(Bv):
    z = muB*Bv/(sc.hbar*Gam)
    return Gam*steady_pop(*liouville(3, 1, eps, Om/Gam, 0, gg*z, ge*z))
fix = lambda s: (s*np.exp(-1j*np.angle(s[0]))).real
dp = fix(states_along(3, npl)[:, -1])
dm = fix(states_along(3, npl*[-1, 1, 1])[:, -1])
V = dot(eps, dip(3, 1))
assert np.linalg.norm(V @ dp) < 1e-12 and np.linalg.norm(V @ dm) < 1e-12
L, Pe = liouville(3, 1, eps, Om/Gam, 0)
Nph = photons(3, 1, eps, Om/Gam, 0)
assert abs(Nph - 1) < 1e-6
rz, rn, r1, r2 = rate(B*Z), rate(B*npl), rate(2e-7*Z), rate(4e-7*Z)
assert rz > 1e-4*Gam and abs(rn) < 1e-10*Gam and abs(r2/r1 - 4) < 0.04
rs, rs10 = Gam*switched_rate(3, 1, Om/Gam, Gam*Tsw), Gam*switched_rate(2, 0, Om/Gam, Gam*Tsw)
assert rs > 1e-3*Gam and abs(rs10) < 1e-9*Gam
rh = Gam*steady_pop(*liouville(3, 3, eps, Om/Gam, 0))
print("example J=3/2 -> 1/2, detuning 0")
print(f"wavelength = {lam:.3e} m, omega = {w:.5e} s^-1")
print(f"Gamma = {Gam:.5e} s^-1, intensity = {Inten:.1f} W/m^2")
print(f"D = {D:.4e} C m, E0 = {E0:.3f} V/m")
print(f"Omega = {Om:.4e} s^-1, Omega/Gamma = {Om/Gam:.4f}")
print(f"chi = {np.degrees(chi):.1f} deg, cos(2chi) = {np.cos(2*chi):.5f}, tan(chi) = {np.tan(chi):.5f}")
print(f"eta = {eta:.5f}, theta = {np.degrees(theta):.3f} deg")
print("dark n+ amplitudes (m=3/2..-3/2):", np.round(dp, 5))
print("dark n- amplitudes (m=3/2..-3/2):", np.round(dm, 5))
print(f"|overlap| = {abs(dp @ dm):.5f}, tan^3(chi) = {np.tan(chi)**3:.5f}")
print("singular values of V:", np.round(np.linalg.svd(V)[1], 5))
print(f"stationary-space dimension = {gap(L)[0]}")
print(f"slowest pumping time = {1/(gap(L)[1]*Gam):.4e} s")
print(f"mean photons before darkness = {Nph:.6f}")
print(f"g lower = {gg:.4f}, g upper = {ge:.4f}, B = {B:.1e} T")
print(f"lower Larmor frequency g muB B/hbar = {gg*muB*B/sc.hbar:.4e} s^-1")
print(f"rate, B along n  = {rz:.4e} s^-1")
print(f"rate, B along n+ = {abs(round(rn, 2)):.2f} s^-1")
print(f"rate at 2e-7 T = {r1:.4e} s^-1, at 4e-7 T = {r2:.4e} s^-1, ratio = {r2/r1:.4f}")
print(f"x/y switching period = {Tsw:.1e} s")
print(f"states dark to both x and y: 1->0: {common[(2,0)]}, 3/2->1/2: {common[(3,1)]}")
print(f"switched rate 3/2->1/2 = {rs:.4e} s^-1, photons per period = {rs*Tsw:.4f}")
print(f"switched rate 1->0 = {abs(round(rs10, 2)):.2f} s^-1")
print(f"static rate 3/2->3/2, same Gamma, Omega, chi = {rh:.4e} s^-1")
print("no test failed")
```

Printed output:

```
dark-state number from SVD (linear, chi=20 deg, circular):
  J=1 -> J'=0: 2 2 2
  J=3/2 -> J'=1/2: 2 2 2
  J=2 -> J'=1: 2 2 2
  J=1 -> J'=1: 1 1 1
  J=2 -> J'=2: 1 1 1
  J=1/2 -> J'=1/2: 0 0 1
  J=3/2 -> J'=3/2: 0 0 1
  J=1 -> J'=2: 0 0 0
example J=3/2 -> 1/2, detuning 0
wavelength = 8.000e-07 m, omega = 2.35456e+15 s^-1
Gamma = 6.28319e+07 s^-1, intensity = 100.0 W/m^2
D = 3.3783e-29 C m, E0 = 274.492 V/m
Omega = 8.7934e+07 s^-1, Omega/Gamma = 1.3995
chi = 20.0 deg, cos(2chi) = 0.76604, tan(chi) = 0.36397
eta = 0.38145, theta = 68.656 deg
dark n+ amplitudes (m=3/2..-3/2): [0.5632  0.66613 0.45488 0.17934]
dark n- amplitudes (m=3/2..-3/2): [ 0.5632  -0.66613  0.45488 -0.17934]
|overlap| = 0.04822, tan^3(chi) = 0.04822
singular values of V: [0.66368 0.47561]
stationary-space dimension = 4
slowest pumping time = 8.5432e-08 s
mean photons before darkness = 1.000000
g lower = 0.8000, g upper = 0.6667, B = 1.0e-04 T
lower Larmor frequency g muB B/hbar = 7.0353e+06 s^-1
rate, B along n  = 2.5224e+06 s^-1
rate, B along n+ = 0.00 s^-1
rate at 2e-7 T = 1.2973e+01 s^-1, at 4e-7 T = 5.1891e+01 s^-1, ratio = 4.0000
x/y switching period = 1.0e-06 s
states dark to both x and y: 1->0: 1, 3/2->1/2: 0
switched rate 3/2->1/2 = 2.9829e+06 s^-1, photons per period = 2.9829
switched rate 1->0 = 0.00 s^-1
static rate 3/2->3/2, same Gamma, Omega, chi = 3.6073e+06 s^-1
no test failed
```
